# The Mead-Truhlar vector potential and the molecular Aharonov-Bohm effect: a program that tests the result

```python
"""Mead-Truhlar vector potential as a half-quantum Aharonov-Bohm flux (atomic units).
Tests: (1) symbolic A, D, projected kinetic operator and J; (2) random-gauge Wilson
loops vs number of enclosed intersections; (3) plaquette flux of the gapped cone;
(4) ring spectra by four routes; (5) exact two-state vibronic levels vs the
one-surface radial equation with half-integer j; (6) quadratic coupling."""
import numpy as np
import sympy as sp
import scipy.sparse as sps
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import physical_constants as pc, h, e

rng = np.random.default_rng(1)

# ---- 1. symbolic derivation, linear model, M = 1 ----
r = sp.symbols('r', positive=True)
f = sp.symbols('f', real=True)
n = sp.symbols('n', integer=True)
psi = sp.Function('psi')(r, f)
half = sp.Rational(1, 2)
sn = lambda a: sp.sin(a).rewrite(sp.exp)
cs = lambda a: sp.cos(a).rewrite(sp.exp)
zero = lambda x: sp.simplify(sp.expand(x)) == 0
chi = sp.Matrix([-sn(f/2), cs(f/2)])
Hel = sp.Matrix([[cs(f), sn(f)], [sn(f), -cs(f)]])
assert all(zero(c) for c in Hel*chi + chi)
assert all(zero(c) for c in chi.subs(f, f + 2*sp.pi) + chi)
cht = sp.exp(sp.I*n*f)*sp.exp(sp.I*f/2)*chi
assert all(zero(c) for c in cht.subs(f, f + 2*sp.pi) - cht)
Aphi = sp.I*(cht.H*cht.diff(f))[0]/r
assert zero(Aphi + (n + half)/r)
Dsym = ((cht.diff(f).H*cht.diff(f))[0]/r**2 - Aphi**2)/2
assert zero(Dsym - 1/(8*r**2))
Psi = cht*psi
lap = Psi.diff(r, 2) + Psi.diff(r)/r + Psi.diff(f, 2)/r**2
Lk = lambda u: -sp.I*u.diff(f) + (n + half)*u
rhs = -(psi.diff(r, 2) + psi.diff(r)/r)/2 + Lk(Lk(psi))/(2*r**2) + psi/(8*r**2)
assert zero(-(cht.H*lap)[0]/2 - rhs)
sy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
assert all(zero(c) for c in -sp.I*Psi.diff(f) + sy*Psi/2 - cht*Lk(psi))
print("symbolic: rho*A_phi = -(n+1/2), D = 1/(8 M rho^2), J = L + sigma_y/2")


def lower(W, gap=0.0):
    """Numerical lower eigenvector, multiplied by a random phase."""
    H = np.zeros(W.shape + (2, 2), complex)
    H[..., 0, 0], H[..., 1, 1] = W.real, -W.real
    H[..., 0, 1], H[..., 1, 0] = W.imag - 1j*gap, W.imag + 1j*gap
    v = np.linalg.eigh(H)[1][..., :, 0]
    return v*np.exp(2j*np.pi*rng.random(W.shape))[..., None]


def link(a, b):
    s = np.sum(a.conj()*b, axis=-1)
    return s/abs(s)


# ---- 2. Wilson loops, W = z + G conj(z)^2 with F = 1 ----
Np = 400
ph = 2*np.pi*np.arange(Np)/Np
G = 0.5
cis = np.array([0] + [np.exp(1j*np.pi*(2*k + 1)/3)/G for k in range(3)])
assert np.allclose(cis + G*cis.conj()**2, 0)
print(f"Wilson loops: F = 1, G = {G}, outer CIs at rho = {1/G:.1f} (model units)")
for c0, R, w_exp in [(0, 1.0, 1), (0.3, 0.8, 1), (1.0, 0.5, 0), (-2.0, 0.5, -1),
                     (-1.0, 1.5, 0), (0, 3.0, -2)]:
    z = c0 + R*np.exp(1j*ph)
    W = z + G*z.conj()**2
    v = lower(W)
    hol = np.prod(link(v, np.roll(v, -1, 0))).conj()
    w = np.sum(np.angle(np.roll(W, -1)/W))/(2*np.pi)
    nci = int(np.sum(abs(cis - c0) < R))
    assert abs(w - w_exp) < 1e-9
    assert abs(hol - (-1)**nci) < 1e-9 and abs(hol - np.exp(-1j*np.pi*w)) < 1e-8
    print(f" centre {c0:+.1f} radius {R:.1f}: CIs {nci}, w {w_exp:+d}, "
          f"exp(i gamma) {hol.real:+.6f}")

# ---- 3. gapped cone: flux through the disc rho < 1 (polygon error < 4/Np^2) ----
rad = np.concatenate([[0], np.geomspace(1e-4, 1, 120)])
for gap in [1.0, 0.1, 0.01, -0.01]:
    v = lower(rad[:, None]*np.exp(1j*ph)[None, :], gap)
    a, b = v[:-1], v[1:]
    c, d = np.roll(b, -1, 1), np.roll(a, -1, 1)
    flux = -np.angle(link(a, b)*link(b, c)*link(c, d)*link(d, a)).sum()
    form = np.sign(gap)*np.pi*(1 - abs(gap)/np.hypot(1, gap))
    assert abs(flux - form) < 1e-4
    print(f"gap/(F rho) {gap:+.2f}: flux/pi plaquettes {flux/np.pi:+.5f}, "
          f"formula {form/np.pi:+.5f}")


# ---- 4. unit ring, energies in units of B ----
# Kinetic operator with link phases only: the scalar term D is left out. For an
# off-centre intersection D varies round the ring and splits the lowest doublet.
def ring(U):
    dp = 2*np.pi/Np
    H = 2*np.eye(Np, dtype=complex)
    k = np.arange(Np)
    H[k, (k + 1) % Np] -= U
    H[(k + 1) % Np, k] -= U.conj()
    return np.linalg.eigvalsh(H/dp**2)[:6]


def mol(zc):
    v = lower(np.exp(1j*ph) - zc)
    return ring(link(v, np.roll(v, -1, 0)))


gx, gw = np.polynomial.legendre.leggauss(4)
t = ph[:, None] + np.pi/Np*(gx + 1)
dz = np.exp(1j*t) - (-0.3 + 0.5j)          # position relative to the solenoid
qPhi = -np.pi
At = qPhi/(2*np.pi)*(dz.conj()*1j*np.exp(1j*t)).imag/abs(dz)**2
E_ab = ring(np.exp(-1j*(At @ gw)*np.pi/Np))
Ua = np.ones(Np, complex)
Ua[-1] = -1
E_mol, E_anti, E_out = mol(0.4 + 0.2j), ring(Ua), mol(1.5)
j6 = np.array([.5, .5, 1.5, 1.5, 2.5, 2.5])
m6 = np.array([0, 1, 1, 2, 2, 3.])
assert np.allclose(E_mol, E_ab, atol=1e-8) and np.allclose(E_mol, E_anti, atol=1e-8)
assert np.allclose(E_mol, j6**2, rtol=3e-4)     # grid error (j dphi)^2/12
assert np.allclose(E_out, m6**2, rtol=3e-4, atol=1e-8)
fm = lambda x, p=4: " ".join(f"{y:.{p}f}" for y in x)
print("ring E/B, CI inside   :", fm(E_mol))
print("ring E/B, solenoid -pi:", fm(E_ab))
print("ring E/B, antiperiodic:", fm(E_anti))
print("ring E/B, CI outside  :", fm(abs(E_out)))
print(f"half flux quantum: pi a.u. = h/2e = {h/(2*e):.6e} Wb")

# ---- 5. worked example; matrices in units of omega and 1/sqrt(M omega) ----
cm = pc['hartree-inverse meter relationship'][0]/100
M = 23*pc['atomic mass constant'][0]/pc['electron mass'][0]
om, kap, g2, Nmax = 4e-4, 4.0, 0.005, 40
ell = 1/np.sqrt(M*om)
rho0 = kap*ell
B = 1/(2*M*rho0**2)
print(f"inputs: M = 23 u = {M:.1f} m_e, kappa = {kap}, Nmax = {Nmax}")
print(f"omega = {om:.1e} Eh = {om*cm:.2f} cm^-1; 1 Eh = {cm:.1f} cm^-1")
print(f"length unit = {ell:.5f} bohr, rho0 = {rho0:.5f} bohr")
print(f"F = {kap*om/ell:.5e} Eh/bohr")
print(f"E_JT = {kap**2*om/2:.4e} Eh = {kap**2*om/2*cm:.1f} cm^-1")
print(f"gap at rho0 = {2*kap**2*om:.4e} Eh")
print(f"|A(rho0)| = {1/(2*rho0):.5f} 1/bohr")
print(f"B = {B:.4e} Eh = {B*cm:.4f} cm^-1 = {B/om:.5f} omega")
print(f"D(rho0) = B/4 = {B/4:.4e} Eh = {B/4*cm:.4f} cm^-1")

dim = Nmax + 2
a1 = sps.diags(np.sqrt(np.arange(1, dim)), 1)
ax, ay = sps.kron(a1, sps.eye(dim)).tocsr(), sps.kron(sps.eye(dim), a1).tocsr()
nn = np.add.outer(np.arange(dim), np.arange(dim)).ravel()
keep = np.where(nn <= Nmax)[0]
cut = lambda O: O.tocsr()[keep][:, keep].toarray()
X, Y = (ax + ax.T)/np.sqrt(2), (ay + ay.T)/np.sqrt(2)
sz, sx = np.diag([1., -1.]), np.array([[0., 1], [1, 0]])


def vibronic(g):
    return (np.kron(np.diag(nn[keep] + 1.0), np.eye(2))
            + np.kron(cut(kap*X + g*(X @ X - Y @ Y)), sz)
            + np.kron(cut(kap*Y - 2*g*(X @ Y)), sx))


H0 = vibronic(0.0)
K = (np.kron(cut(ax.T @ ay - ax @ ay.T), np.eye(2))      # J = -i K
     + np.kron(np.eye(len(keep)), np.array([[0, .5], [-.5, 0]])))
tv = rng.standard_normal((len(H0), 3))
assert abs(H0 @ (K @ tv) - K @ (H0 @ tv)).max() < 1e-9
Eex, V = eigh(H0, subset_by_index=[0, 5])
Jabs = np.linalg.norm(K @ V, axis=0)
assert np.allclose(Jabs, j6, atol=1e-8)
assert abs(K @ (K @ V) + V*j6**2).max() < 1e-7

hs = 0.005
q = hs*np.arange(1, 2000)


def radial(j):
    pot = (j*j - 0.25)/(2*q*q) + 1/(8*q*q) + q*q/2 - kap*q
    return eigh_tridiagonal(1/hs**2 + pot, -0.5/hs**2*np.ones(len(q) - 1),
                            select='i', select_range=(0, 0))[0][0]


Egp = np.array([radial(j) for j in j6])
Eno = np.array([radial(m) for m in m6])
# neglected coupling ~ j^2/(8 kappa^6) omega, a few 1e-4; grid error ~ 1e-6
assert np.all(Egp - Eex > -5e-6) and np.all(Egp - Eex < 2e-3)
assert abs(Eno - Eex).max() > 4e-2
sh = kap**2/2
print("levels (E + E_JT)/omega: |J|, exact, half-integer j, diff | m, no phase")
for k in range(6):
    print(f" {Jabs[k]:.6f} {Eex[k]+sh:.6f} {Egp[k]+sh:.6f} {Egp[k]-Eex[k]:.1e}"
          f" | {m6[k]:.0f} {Eno[k]+sh:.6f}")
print("exact E-E0 (cm^-1)   :", fm((Eex - Eex[0])*om*cm, 3))
print("j radial E-E0 (cm^-1):", fm((Egp - Egp[0])*om*cm, 3))
print("m radial E-E0 (cm^-1):", fm((Eno - Eno[0])*om*cm, 3))
print("rigid B(j^2-1/4) (cm^-1):", fm(B*cm*(j6**2 - .25), 3))
rat = (Eex[2] - Eex[0])/(Eex[4] - Eex[0])
rno = (Eno[1] - Eno[0])/(Eno[3] - Eno[0])
assert abs(rat - 1/3) < 0.02 and abs(rno - 1/4) < 0.02   # centrifugal stretching
print(f"gap ratio: exact {rat:.4f} (rigid 1/3), no phase {rno:.4f} (rigid 1/4)")

# ---- 6. quadratic coupling: j conserved only mod 3 ----
Eq = eigh(vibronic(g2), eigvals_only=True, subset_by_index=[0, 5])
assert Eq[1] - Eq[0] < 1e-8 and Eq[5] - Eq[4] < 1e-8
assert Eq[2] - Eq[1] > 1e-3 and Eq[3] - Eq[2] > 1e-2
print(f"g = {g2}: outer CIs at rho = {kap/g2*ell:.1f} bohr")
print("g levels E-E0 (cm^-1):", fm((Eq - Eq[0])*om*cm, 3))
print(f"splitting of j = 3/2 pair = {(Eq[3]-Eq[2])*om*cm:.3f} cm^-1")
print("ALL CHECKS PASSED")
```

It prints:

```
symbolic: rho*A_phi = -(n+1/2), D = 1/(8 M rho^2), J = L + sigma_y/2
Wilson loops: F = 1, G = 0.5, outer CIs at rho = 2.0 (model units)
 centre +0.0 radius 1.0: CIs 1, w +1, exp(i gamma) -1.000000
 centre +0.3 radius 0.8: CIs 1, w +1, exp(i gamma) -1.000000
 centre +1.0 radius 0.5: CIs 0, w +0, exp(i gamma) +1.000000
 centre -2.0 radius 0.5: CIs 1, w -1, exp(i gamma) -1.000000
 centre -1.0 radius 1.5: CIs 2, w +0, exp(i gamma) +1.000000
 centre +0.0 radius 3.0: CIs 4, w -2, exp(i gamma) +1.000000
gap/(F rho) +1.00: flux/pi plaquettes +0.29289, formula +0.29289
gap/(F rho) +0.10: flux/pi plaquettes +0.90049, formula +0.90050
gap/(F rho) +0.01: flux/pi plaquettes +0.99000, formula +0.99000
gap/(F rho) -0.01: flux/pi plaquettes -0.99000, formula -0.99000
ring E/B, CI inside   : 0.2500 0.2500 2.2499 2.2499 6.2492 6.2492
ring E/B, solenoid -pi: 0.2500 0.2500 2.2499 2.2499 6.2492 6.2492
ring E/B, antiperiodic: 0.2500 0.2500 2.2499 2.2499 6.2492 6.2492
ring E/B, CI outside  : 0.0000 1.0000 1.0000 3.9997 3.9997 8.9983
half flux quantum: pi a.u. = h/2e = 2.067834e-15 Wb
inputs: M = 23 u = 41926.4 m_e, kappa = 4.0, Nmax = 40
omega = 4.0e-04 Eh = 87.79 cm^-1; 1 Eh = 219474.6 cm^-1
length unit = 0.24419 bohr, rho0 = 0.97676 bohr
F = 6.55230e-03 Eh/bohr
E_JT = 3.2000e-03 Eh = 702.3 cm^-1
gap at rho0 = 1.2800e-02 Eh
|A(rho0)| = 0.51190 1/bohr
B = 1.2500e-05 Eh = 2.7434 cm^-1 = 0.03125 omega
D(rho0) = B/4 = 3.1250e-06 Eh = 0.6859 cm^-1
levels (E + E_JT)/omega: |J|, exact, half-integer j, diff | m, no phase
 0.500000 0.508669 0.508682 1.3e-05 | 0 0.499999
 0.500000 0.508669 0.508682 1.3e-05 | 1 0.534573
 1.500000 0.577112 0.577227 1.1e-04 | 1 0.534573
 1.500000 0.577112 0.577227 1.1e-04 | 2 0.635976
 2.500000 0.709725 0.710005 2.8e-04 | 2 0.635976
 2.500000 0.709725 0.710005 2.8e-04 | 3 0.798423
exact E-E0 (cm^-1)   : 0.000 0.000 6.009 6.009 17.651 17.651
j radial E-E0 (cm^-1): 0.000 0.000 6.018 6.018 17.674 17.674
m radial E-E0 (cm^-1): 0.000 3.035 3.035 11.937 11.937 26.199
rigid B(j^2-1/4) (cm^-1): 0.000 0.000 5.487 5.487 16.461 16.461
gap ratio: exact 0.3404 (rigid 1/3), no phase 0.2543 (rigid 1/4)
g = 0.005: outer CIs at rho = 195.4 bohr
g levels E-E0 (cm^-1): 0.000 0.000 3.164 10.535 19.255 19.255
splitting of j = 3/2 pair = 7.371 cm^-1
ALL CHECKS PASSED
```
